**Lifetime reduction from the substrate-to-drain current ratio**

In the lucky-electron model at fixed drain current and width, the lifetime τ varies as R^(−Φ_it/Φ_i), where R is the substrate-to-drain current ratio, Φ_i = 1.3 eV the ionisation energy and Φ_it = 3.7 eV the damage energy. A tenfold rise of R reduces the lifetime by a factor of about 702. The program integrates the electron's motion in time and asserts that the probability of a collision-free flight follows the exponential law for two effective masses. It finds the peak fields from the current ratios, integrates linear and self-limited trap growth, and asserts that both lifetime ratios agree with the power law. Further assertions cover a doubled drain current and other choices of mean free path, prefactor and starting ratio. In the example the field rises by a factor of 1.43 and the lifetime falls from 10 years to 5.2 days. The program also evaluates cases outside the assumptions: in the local-field approximation, which requires a decay length of many micrometres, a field decaying along the channel lowers the factor to 430 for total damage or 320 for damage at the peak, while the chosen stress-independent recovery raises it to 972. The reduction does not carry over to short decay lengths: at 0.5 μm, the energy gained along the actual flight path gives a factor above 702.

## Numerical verification

```python
"""Hot-carrier lifetime and the substrate-to-drain current ratio.

Result under test (lucky-electron model, fixed drain current and width):
    lifetime_low / lifetime_high = (R_high / R_low)**(PHI_DAMAGE / PHI_ION)
R          : substrate current / drain current = C * P(PHI_ION)
P(phi)     : probability of gaining energy phi in one collision-free flight
PHI_ION    : effective impact-ionisation energy, eV
PHI_DAMAGE : effective interface-damage energy, eV
T          : charge * mean free path * peak field, expressed in eV
The numerical side integrates electron motion and trap growth in time.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import exp1

PHI_ION = 1.3
PHI_DAMAGE = 3.7
MEAN_FREE_PATH = 8.0       # nm
PREFACTOR = 2.0
R_LOW = 1.0e-3
R_HIGH = 10.0 * R_LOW
LIFE_YEARS = 10.0
DAYS_PER_YEAR = const.Julian_year / const.day


def log_survival(phi, field, path, mass_ratio=1.0):
    """ln P from motion in time; field in V/nm, path in nm, time in fs."""
    mass = mass_ratio * const.m_e
    acceleration = const.e * field * 1e9 / mass * 1e-21   # nm/fs^2

    def motion(time, state):
        speed = state[0]
        return [acceleration, -speed / path]

    def threshold(time, state):
        return 0.5 * mass * (state[0] * 1e6)**2 / const.e - phi

    threshold.terminal = True
    end = 2.0 * np.sqrt(2 * phi * const.e / mass) * 1e-6 / acceleration
    run = solve_ivp(motion, (0, end), [0.0, 0.0], events=threshold,
                    first_step=end / 100, rtol=1e-10, atol=1e-12)
    assert len(run.t_events[0]) == 1
    return run.y_events[0][0][1]


def field_for_ratio(ratio, path, prefactor):
    """Peak field (V/nm) that yields the requested current ratio."""
    def mismatch(field):
        return (np.log(prefactor) + log_survival(PHI_ION, field, path)
                - np.log(ratio))
    return brentq(mismatch, 0.003, 0.3, xtol=1e-14, rtol=1e-12)


def failure_time(rate, limiting=0.0, recovery=0.0):
    """Time at which the trap density reaches 1 (the failure level)."""
    def growth(time, traps):
        return rate / (1 + limiting * traps) - recovery * traps

    def failed(time, traps):
        return traps[0] - 1.0

    failed.terminal = True
    end = 2.0 * (1 + limiting) / rate
    run = solve_ivp(growth, (0, end), [0.0], method="DOP853",
                    events=failed, max_step=end / 200,
                    rtol=1e-10, atol=1e-12)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0]


exponent = PHI_DAMAGE / PHI_ION
formula_factor = (R_HIGH / R_LOW)**exponent

# Collision-free flight: time integration against the exponential law.
for phi in (PHI_ION, PHI_DAMAGE):
    for mass_ratio in (0.3, 1.0):
        numeric = log_survival(phi, 0.025, MEAN_FREE_PATH, mass_ratio)
        assert abs(numeric + phi / (0.025 * MEAN_FREE_PATH)) < 1e-6

# Fields and damage probabilities of the worked example.
field_low = field_for_ratio(R_LOW, MEAN_FREE_PATH, PREFACTOR)
field_high = field_for_ratio(R_HIGH, MEAN_FREE_PATH, PREFACTOR)
T_low = field_low * MEAN_FREE_PATH
T_high = field_high * MEAN_FREE_PATH
field_ratio_formula = np.log(PREFACTOR / R_LOW) / np.log(PREFACTOR / R_HIGH)
assert abs(field_high / field_low / field_ratio_formula - 1) < 1e-7
log_damage_low = log_survival(PHI_DAMAGE, field_low, MEAN_FREE_PATH)
log_damage_high = log_survival(PHI_DAMAGE, field_high, MEAN_FREE_PATH)
supply_gain = np.exp(log_damage_high - log_damage_low)

# Lifetimes from trap growth, linear and self-limited.
life_low_target = LIFE_YEARS * DAYS_PER_YEAR
growth_factors = []
for limiting in (0.0, 20.0):
    rate_low = (1 + limiting / 2) / life_low_target
    low = failure_time(rate_low, limiting)
    high = failure_time(rate_low * supply_gain, limiting)
    assert abs(low / life_low_target - 1) < 1e-6
    assert abs(low / high / formula_factor - 1) < 1e-5
    growth_factors.append(low / high)
    if limiting == 0.0:
        life_low, life_high = low, high

# Doubling the drain current as well doubles the damaging supply.
rate_low = 1 / life_low_target
factor_double_current = life_low / failure_time(2 * rate_low * supply_gain)
assert abs(factor_double_current / (2 * formula_factor) - 1) < 1e-5

# The factor must not depend on mean free path, prefactor or starting ratio.
for path, prefactor, start in ((6.0, 1.0, 1e-4), (10.0, 3.0, 5e-3)):
    f1 = field_for_ratio(start, path, prefactor)
    f2 = field_for_ratio(10 * start, path, prefactor)
    gain = np.exp(log_survival(PHI_DAMAGE, f2, path)
                  - log_survival(PHI_DAMAGE, f1, path))
    assert abs(gain / formula_factor - 1) < 1e-5

# Stress-independent recovery breaks the pure scaling.
recovery = 0.5 * rate_low
recover_low = failure_time(rate_low, recovery=recovery)
recover_high = failure_time(rate_low * supply_gain, recovery=recovery)
for life, rate in ((recover_low, rate_low),
                   (recover_high, rate_low * supply_gain)):
    assert abs(life * recovery / -np.log(1 - recovery / rate) - 1) < 1e-5
factor_recovery = recover_low / recover_high
assert factor_recovery > 1.1 * formula_factor


# Field decaying as exp(-x/l) from its peak: sum the local rates over x/l.
# This local-field approximation requires l to be much longer than a flight.
def log_channel_sum(phi, T):
    b = phi / T
    value = quad(lambda u: np.exp(-b * np.expm1(u)), 0, 5,
                 epsabs=0, epsrel=1e-10, limit=200)[0]
    return np.log(value) - b


for phi in (PHI_ION, PHI_DAMAGE):
    for T in (T_low, T_high):
        assert abs(log_channel_sum(phi, T) - np.log(exp1(phi / T))) < 1e-7

T_high_channel = brentq(
    lambda T: log_channel_sum(PHI_ION, T) - log_channel_sum(PHI_ION, T_low)
    - np.log(R_HIGH / R_LOW), T_low, 2 * T_low)
factor_total = np.exp(log_channel_sum(PHI_DAMAGE, T_high_channel)
                      - log_channel_sum(PHI_DAMAGE, T_low))
field_high_channel = T_high_channel / MEAN_FREE_PATH
factor_peak = np.exp(
    log_survival(PHI_DAMAGE, field_high_channel, MEAN_FREE_PATH)
    - log_damage_low)
assert factor_peak < factor_total < formula_factor

MV_PER_CM = 10.0           # 1 V/nm = 10 MV/cm
print(f"Impact-ionisation energy: {PHI_ION:.1f} eV")
print(f"Damage energy: {PHI_DAMAGE:.1f} eV")
print(f"Lifetime exponent (energy ratio): {exponent:.4f}")
print(f"Lifetime reduction factor, formula: {formula_factor:.1f}")
print(f"Remaining lifetime fraction: {100 / formula_factor:.4f} %")
print(f"Mean free path: {MEAN_FREE_PATH:.1f} nm")
print(f"Ionisation prefactor C: {PREFACTOR:.1f}")
print(f"Current ratio, low stress: {R_LOW:.4f}")
print(f"Current ratio, high stress: {R_HIGH:.4f}")
print(f"Peak field, low stress: {field_low * MV_PER_CM:.4f} MV/cm")
print(f"Peak field, high stress: {field_high * MV_PER_CM:.4f} MV/cm")
print(f"Field ratio high/low: {field_high / field_low:.4f}")
print(f"T, low stress: {T_low:.4f} eV")
print(f"T, high stress: {T_high:.4f} eV")
for name, field in (("low", field_low), ("high", field_high)):
    print(f"Flight distance to ionise, {name} stress: "
          f"{PHI_ION / field:.1f} nm")
    print(f"Flight distance to damage, {name} stress: "
          f"{PHI_DAMAGE / field:.1f} nm")
print(f"Damage flight probability, low stress: {np.exp(log_damage_low):.3e}")
print(f"Damage flight probability, high stress: {np.exp(log_damage_high):.3e}")
print(f"Lifetime, low stress: {life_low / DAYS_PER_YEAR:.2f} years")
print(f"Lifetime, low stress: {life_low:.1f} days")
print(f"Lifetime, high stress: {life_high:.3f} days")
print(f"Simulated factor, linear trap growth: {growth_factors[0]:.1f}")
print(f"Simulated factor, self-limited growth: {growth_factors[1]:.1f}")
print(f"Factor if drain current also doubles: {factor_double_current:.1f}")
for shifted in (PHI_DAMAGE - 0.1, PHI_DAMAGE + 0.1):
    print(f"Factor for damage energy {shifted:.1f} eV: "
          f"{10**(shifted / PHI_ION):.1f}")
print(f"Recovery rate / low-stress supply rate: {recovery / rate_low:.2f}")
print(f"Lifetime with recovery, low stress: "
      f"{recover_low / DAYS_PER_YEAR:.2f} years")
print(f"Lifetime with recovery, high stress: {recover_high:.3f} days")
print(f"Factor with recovery: {factor_recovery:.1f}")
print(f"Slowly decaying field: T at high stress: {T_high_channel:.4f} eV")
print(f"Slowly decaying field: factor, total damage: {factor_total:.1f}")
print(f"Slowly decaying field: effective exponent, total: "
      f"{np.log10(factor_total):.4f}")
print(f"Slowly decaying field: factor, peak damage: {factor_peak:.1f}")
print(f"Slowly decaying field: effective exponent, peak: "
      f"{np.log10(factor_peak):.4f}")
print("finished without a failed check")
```

It prints:

```
Impact-ionisation energy: 1.3 eV
Damage energy: 3.7 eV
Lifetime exponent (energy ratio): 2.8462
Lifetime reduction factor, formula: 701.7
Remaining lifetime fraction: 0.1425 %
Mean free path: 8.0 nm
Ionisation prefactor C: 2.0
Current ratio, low stress: 0.0010
Current ratio, high stress: 0.0100
Peak field, low stress: 0.2138 MV/cm
Peak field, high stress: 0.3067 MV/cm
Field ratio high/low: 1.4346
T, low stress: 0.1710 eV
T, high stress: 0.2454 eV
Flight distance to ionise, low stress: 60.8 nm
Flight distance to damage, low stress: 173.1 nm
Flight distance to ionise, high stress: 42.4 nm
Flight distance to damage, high stress: 120.6 nm
Damage flight probability, low stress: 4.025e-10
Damage flight probability, high stress: 2.824e-07
Lifetime, low stress: 10.00 years
Lifetime, low stress: 3652.5 days
Lifetime, high stress: 5.205 days
Simulated factor, linear trap growth: 701.7
Simulated factor, self-limited growth: 701.7
Factor if drain current also doubles: 1403.4
Factor for damage energy 3.6 eV: 587.8
Factor for damage energy 3.8 eV: 837.7
Recovery rate / low-stress supply rate: 0.50
Lifetime with recovery, low stress: 13.86 years
Lifetime with recovery, high stress: 5.207 days
Factor with recovery: 972.4
Slowly decaying field: T at high stress: 0.2332 eV
Slowly decaying field: factor, total damage: 429.8
Slowly decaying field: effective exponent, total: 2.6332
Slowly decaying field: factor, peak damage: 319.8
Slowly decaying field: effective exponent, peak: 2.5049
finished without a failed check
```
